# Correcting the Long-Path Tail of a Phonon Accumulation Curve

## What goes wrong

A phonon accumulation curve shows how much of a crystal's heat conductivity is carried by modes whose free path is shorter than a given length. The direct way to obtain it is to compute modes on a mesh in the Brillouin zone, sort them by free path and add up their contributions.

The curve then stops at the longest path on the mesh, although acoustic modes nearer the zone centre Γ have longer paths without limit. In the GaN-like model treated below, a mesh with 60 divisions along each axis loses 3 % of the conductivity. The path below which 90 % of the heat is carried suffers far more: the mesh gives 6.0 µm, the corrected curve 9.8 µm, and the converged value is 10.1 µm. Dividing the curve by its own final value hides the loss and spreads the missing heat over all paths, whereas it belongs at the long end.

## A mesh small enough for hand work

Take a simple cubic lattice with cell edge $a$ and one branch of sound speed $c$. With $x_i=q_ia$, define

$$
W=4\sum_i\sin^2\frac{x_i}{2},\qquad P=\sum_i\sin^2x_i,\qquad \omega=\frac{c}{a}\sqrt W .
$$

Since $\partial W/\partial q_i=2a\sin x_i$, the group velocity is $v_i=c\sin x_i/\sqrt W$, so $v^2=c^2P/W$. Let the scattering rate be $1/\tau=G\omega^2$, and let each mode have the classical heat capacity $k_B$. In the relaxation-time approximation, averaged over the cubic axes, a mode contributes

$$
k(\mathbf q)=\frac{k_Bv^2\tau}{3a^3}=\frac{k_B}{3Ga}\,g,\qquad g=\frac{P}{W^2},
$$

and the conductivity is the zone average of $k$. The free path is

$$
\Lambda=|v|\tau=\frac{a^2}{Gc}\,\ell,\qquad \ell=\frac{\sqrt P}{W^{3/2}} .
$$

Use a mesh that contains Γ. At Γ itself $g$ is infinite, so that point is left out. With $N=4$ divisions, each $x_i$ is $0$, $\pm\pi/2$ or $\pi$. These values add $0$, $2$, $4$ to $W$ and $0$, $1$, $0$ to $P$. If $j$ components equal $\pm\pi/2$ and $m$ equal $\pi$, then $P=j$ and $W=2j+4m$. Sorted by path, the moving modes are:

| $(j,m)$ | modes | $\ell$ | $g$ each | running sum |
|---|---|---|---|---|
| (1,2) | 6 | 0.032 | 1/100 | 0.060 |
| (2,1) | 12 | 0.063 | 1/32 | 0.435 |
| (1,1) | 12 | 0.068 | 1/36 | 0.768 |
| (3,0) | 8 | 0.118 | 1/12 | 1.435 |
| (2,0) | 12 | 0.177 | 1/8 | 2.935 |
| (1,0) | 6 | 0.354 | 1/4 | 4.435 |

The other seven points have zero velocity. The mesh average is $4.435/64=0.0693$.

For $N=3$, each component is $0$ or $\pm2\pi/3$. A nonzero component adds $3$ to $W$ and $3/4$ to $P$, so $r$ nonzero components give $g=1/(12r)$. There are 6, 12 and 8 points with $r=1,2,3$. The average is

$$
\frac1{27}\left(\frac6{12}+\frac{12}{24}+\frac8{36}\right)=0.0453 .
$$

The two averages differ by a third of the larger one. The reason is the behaviour near Γ, where $P\simeq W\simeq x^2$ and $g\simeq1/x^2$. A spherical shell has volume $4\pi x^2dx$, so the factors $x^2$ cancel: shells of equal thickness carry equal heat, right down to $x=0$. The mesh cannot represent the innermost shells. Their thickness is about one mesh step, which is proportional to $1/N$, so the loss should be too.

## The size of the loss

The coefficient follows from the sum of $1/q^2$ over a cubic lattice of spacing $h$, with the origin omitted. To make sum and integral finite at large $q$, multiply by a Gaussian with $\eta>0$:

$$
\frac{e^{-\eta q^2}}{q^2}=\int_\eta^\infty e^{-tq^2}\,dt .
$$

Define $\theta(u)=\sum_n e^{-\pi un^2}$, summed over all integers. A three-dimensional Gaussian sum factorizes into three such sums. With a prime marking omission of the origin,

$$
h^3{\sum_{\mathbf q}}'\frac{e^{-\eta q^2}}{q^2}-\int\frac{e^{-\eta q^2}}{q^2}d^3q
=\int_\eta^\infty\! dt\left\{h^3\left[\theta^3\!\left(\tfrac{th^2}{\pi}\right)-1\right]-\left(\tfrac{\pi}{t}\right)^{3/2}\right\}.
$$

Substitute $t=\pi u/h^2$. Then $dt=\pi\,du/h^2$ and $(\pi/t)^{3/2}=h^3u^{-3/2}$, so the right side becomes

$$
\pi h\int_{\eta h^2/\pi}^{\infty}\left[\theta^3(u)-1-u^{-3/2}\right]du .
$$

Poisson summation gives $\theta(u)=u^{-1/2}\theta(1/u)$. For small $u$, $\theta^3(u)$ therefore equals $u^{-3/2}$ up to exponentially small terms, and the bracket tends to $-1$. Extending the lower limit to zero adds a piece $-\eta h^2/\pi$ to the integral, which must be subtracted again. The difference between sum and integral is thus

$$
-Mh+\eta h^3,\qquad M=-\pi\int_0^\infty\left[\theta^3(u)-1-u^{-3/2}\right]du=8.9136,
$$

apart from exponentially small terms. A direct sum with $h=1/2$ and $\eta=1$, compared with the exact integral $2\pi^{3/2}$, gives the same $M$ to the six decimals printed.

For the hand example $h=2\pi/N$, and a zone average carries the factor $1/(2\pi)^3$. The loss is $M/(4\pi^2N)=0.2258/N$. Adding it gives

$$
N=3:\ 0.0453+0.0753=0.1205,\qquad N=4:\ 0.0693+0.0564=0.1257 .
$$

The two results now differ by 4 %.

## Why the next error is cubic

Near Γ the summand is a series of terms $F_m(\mathbf q)$, each homogeneous of degree $m$ but possibly dependent on direction. Here $m=-2,0,2,\ldots$, because $P$ and $W$ have only even powers.

Multiply one term, with $m>-3$, by a smooth cut-off $\chi(\mathbf q)$ that equals one near Γ and vanishes far away. Let $E(h)$ be its lattice sum, origin omitted, minus its integral. Now widen the cut-off to $\chi(\mathbf q/\lambda)$. The change in the summand vanishes near Γ and is smooth, so by Poisson summation its mesh error falls faster than any power of $h$. On the other hand, setting $\mathbf q=\lambda\mathbf q'$ shows that the error with the wide cut-off is $\lambda^{m+3}E(h/\lambda)$. Hence

$$
E(h)=\lambda^{m+3}E(h/\lambda)
$$

up to such negligible terms, for any fixed $\lambda$. This requires $E\propto h^{m+3}$. The degrees $-2,0,2$ give errors of order $h,h^3,h^5$. Subtracting more terms of the series leaves an ever smoother periodic function, whose mesh error is of correspondingly higher order. Therefore

$$
\kappa_N=\kappa_\infty-\frac SN+\frac E{N^3}+O(N^{-5}).
$$

Two meshes eliminate $S$ without any knowledge of its value:

$$
\kappa_{\rm ext}=\frac{N_2\kappa_{N_2}-N_1\kappa_{N_1}}{N_2-N_1}
=\kappa_\infty-E\,\frac{N_1+N_2}{N_1^2N_2^2}+\ldots
$$

The last term comes from $(N_2^{-2}-N_1^{-2})/(N_2-N_1)$. For the hand meshes the rule gives $4(0.0693)-3(0.0453)=0.141$. The exact average is known here. Since $|\nabla_xW|^2=4P$ and $\nabla_x^2W=6-W$, integration by parts gives $\langle g\rangle=\tfrac14\left(6\langle1/W\rangle-1\right)$, and with Watson's integral $6\langle1/W\rangle=1.5164$ this is 0.1291. The two-mesh value is thus 9.5 % too high, while the value 0.1257 found with the known slope is 2.6 % too low. The factor multiplying $E$ is $7/144=0.049$, against $1/64=0.016$ for the single mesh with known slope, so the two-mesh rule magnifies the remainder. The cubic term ($E\approx-0.086$) explains only 0.004 of the overshoot of 0.012; the rest comes from higher terms, which dominate on meshes this coarse. Such small meshes show the mechanism but are too coarse for the result. For 30 and 60 divisions the factor is $2.8\times10^{-5}$.

## Several branches and the slope

Let branch $s$ have sound speed $c_s$ and coefficient $G_s$, and replace $k_B$ by the quantum heat capacity

$$
C=k_B\left[\frac{y}{\sinh y}\right]^2,\qquad y=\frac{\hbar\omega}{2k_BT}.
$$

It is even in $\omega$ and tends to $k_B$ at Γ, so it leaves both $S$ and the sequence of powers intact. Near Γ, $v^2\tau=c_s^2/(G_sc_s^2q^2)$, and the contribution of a mode tends to $k_B/(3G_sa^3q^2)$.

The zone average is $(a/2\pi)^3\int d^3q$, and the mesh spacing is $h=2\pi/(Na)$. The loss per branch is

$$
\left(\frac a{2\pi}\right)^3\frac{k_B}{3G_sa^3}\,M\,\frac{2\pi}{Na}
=\frac{Mk_B}{12\pi^2aG_sN},
$$

and therefore

$$
S=\frac{Mk_B}{12\pi^2a}\sum_s\frac1{G_s}.
$$

The sound speeds have cancelled. This formula needs isotropic cones; with anisotropic ones the slope changes, but the scaling argument still gives $1/N$. As a test, the $z$ spring of the lattice was made 1.5 times as stiff and the $zz$ conductivity computed with $N=12,24,48$. The first change was 2.015 times the second; a linear law gives 2.

## Where the missing heat belongs

Near Γ the path is $\Lambda=1/(G_sc_sq^2)$. Modes with paths above $\Lambda$ fill a sphere of radius $q_\Lambda=(G_sc_s\Lambda)^{-1/2}$. Their heat is

$$
\int_{q<q_\Lambda}\frac{d^3q}{(2\pi)^3}\frac{k_B}{3G_sq^2}
=\frac{4\pi q_\Lambda}{8\pi^3}\frac{k_B}{3G_s}
=\frac{k_Bq_\Lambda}{6\pi^2G_s}.
$$

For long paths the accumulation curve is therefore

$$
\kappa_{\rm acc}(\Lambda)=\kappa_\infty-\frac{B}{\sqrt\Lambda},\qquad
B=\sum_s\frac{k_B}{6\pi^2G_s\sqrt{G_sc_s}} .
$$

The decay is slow: a path four times longer only halves the remaining heat. In the hand example the tail is $1/(2\pi^2\sqrt\ell)$. At $\ell=1$ this cone estimate is 0.051, about 40 % of the total, yet the longest path on the $N=4$ mesh is $\ell=0.354$.

The slope $S$ alone does not determine $B$, because $B$ also contains the sound speeds. But $B$ can be read from the sorted curve. Modes with paths below a fixed $\Lambda$ exclude the neighbourhood of Γ, so their sum has no missing singular region. Its remaining error comes from mesh points entering or leaving at the edge of the excluded region, and it appears as steps.

The loss $S/N$ is not the heat above the longest mesh path. Equating $S/N$ to the heat in a sphere of radius $\rho h$ gives, for each branch,

$$
\frac{k_B}{6\pi^2G_s}\,\rho\,\frac{2\pi}{Na}=\frac{Mk_B}{12\pi^2aG_sN}
\quad\Rightarrow\quad \rho=\frac M{4\pi}=0.709 .
$$

The mesh misses the equivalent of a sphere of 0.709 steps, while its nearest modes lie one step from Γ. Those modes also stand in for part of the heat at longer paths.

## The algorithm

1. On two Γ-centred meshes, compute $k_i=C_iv_i^2\tau_i/(3a^3N^3)$ and $\Lambda_i=|v_i|\tau_i$ for every mode except those at Γ.
2. Sum $k_i$ to get $\kappa_{N_1}$ and $\kappa_{N_2}$, and extrapolate to $\kappa_{\rm ext}$.
3. Sort the finer mesh by $\Lambda_i$ and form the running sum $\kappa_{\rm raw}(\Lambda)$. Do not rescale it.
4. Average $[\kappa_{\rm ext}-\kappa_{\rm raw}(\Lambda)]\sqrt\Lambda$ over a window of paths to obtain $B$. With $\Lambda_{\max}$ the longest mesh path, the window here runs from $\Lambda_{\max}/64$ to $\Lambda_{\max}/9$. Since $\Lambda\propto q^{-2}$, that is eight to three mesh steps from Γ for the branch with the longest path.
5. Keep the raw curve below a joining path inside the window, here $\Lambda_{\max}/25$. Above it use $\kappa_{\rm ext}-B/\sqrt\Lambda$.

The window must avoid the coarse steps next to Γ and yet stay where dispersion is nearly linear. Both demands can be met if the mesh is fine enough. A small jump, upward or downward, may remain at the join; a downward one is an artefact, since a true accumulation curve never falls.

## A GaN-like layer at 300 K

The model has one formula unit per cubic cell of edge 0.284 nm. Two equal transverse branches have $c=4.1$ km/s and $G=3.0\times10^{-17}$ s; one longitudinal branch has $c=8.0$ km/s and $G=2.0\times10^{-17}$ s. These are rough values, with $G$ chosen to place the conductivity in the range of GaN. They give $\sum_s1/G_s=1.167\times10^{17}$ s⁻¹ and

$$
S=\frac{8.914\times1.381\times10^{-23}\times1.167\times10^{17}}{12\pi^2\times2.84\times10^{-10}}
=427\ \mathrm{W/(m\,K)} .
$$

Meshes of 15, 30 and 60 divisions give 202.12, 216.38 and 223.50 W/(m K). The successive changes are 14.26 and 7.12, halving as a linear law requires. Extrapolation from the last two gives

$$
\kappa_{\rm ext}=\frac{60(223.502)-30(216.384)}{30}=230.62\ \mathrm{W/(m\,K)} .
$$

An independent quadrature, in coordinates whose volume element removes the singularity at Γ, also gives 230.62. The remainder after subtraction of the linear term falls by a factor 8.13 from $N=32$ to $N=64$, close to the cubic value 8.

The longest path at $N=60$ is 59.8 µm. The window is 0.93 to 6.64 µm and the join 2.39 µm. The fit gives $B=72.4$ W/(m K) µm$^{1/2}$, 1.5 % below the formula's 73.5. The shortfall is systematic: across this window the exact tail times $\sqrt\Lambda$ rises from 71.0 to 73.1 and has not yet reached the cone limit. A finer mesh moves the window to longer paths and reduces the shortfall; $N=120$ gives 73.2. The curves, in W/(m K), compare as follows:

| Path (µm) | Raw | Corrected | Quadrature |
|---|---|---|---|
| 0.5 | 132.7 | 132.7 | 132.9 |
| 2 | 179.2 | 179.2 | 179.5 |
| 10 | 208.5 | 207.7 | 207.5 |
| 50 | 220.8 | 220.4 | 220.2 |
| 200 | 223.5 | 225.5 | 225.4 |

At long paths the raw curve is a coarse staircase that crosses the reference repeatedly, so its lying above at 10 and 50 µm depends on where the steps fall. The sphere argument applies after the last step, at 59.8 µm. The heat above that path is 9.5 W/(m K), but the mesh loses only 7.1, so the raw curve is there 2.4 too high: some long-path heat has been assigned to shorter paths. Beyond that point the raw curve stays flat and ends too low.

Half the heat is carried below 0.34 µm. The 90 % path lies where the tail equals one tenth of the total:

$$
\Lambda_{90}=\left(\frac{72.37}{0.1\times230.62}\right)^2=9.85\ \mathrm{\mu m}.
$$

By quadrature, 89.9 % of the heat lies below this length, and the true 90 % path is 10.1 µm, about 2 % longer. Other windows on the same mesh move the fitted value between 9.7 and 10.0 µm, so the last digit of 9.85 is not significant. The raw curve normalized by its own end gives 5.96 µm, below which the true share is 87.0 %. The slow tail turns a few per cent of heat into a large change in length.

## When the linear law fails

If the rate varies as $\omega^p$, the leading degree is $-p$ and the loss varies as $N^{p-3}$ for $0<p<3$. At $p=3$ the integral diverges logarithmically, and each doubling of the mesh adds the same amount. For $p=1,2,2.5,3$, the ratios of successive changes at $N=12,24,48$ were 4.05, 2.01, 1.415 and 0.999, against $2^{3-p}=4,2,1.414,1$. The tail changes too: a linear rate gives $\Lambda\propto1/q$ and missing heat $\propto q^2\propto\Lambda^{-2}$.

A finite layer changes the problem differently. Add a boundary rate $|v|/L$. Near Γ it equals the intrinsic rate at $q_L=(GcL)^{-1/2}$, below which paths saturate near $L$. Once the mesh step is well below $q_L$, the singularity is resolved. The leading loss is then the finite contribution of the omitted Γ point, with weight $1/N^3$. For $L=2$ µm, the step equals $q_L$ at $N\approx11$ for the transverse branches and 12 to 13 for the longitudinal one. Meshes of 24, 48 and 96 gave a ratio of changes of 8.02, so linear extrapolation is the wrong rule there.

The derivation also assumes that each rate is a fixed function of $\mathbf q$. If lifetimes are computed from scattering sums on the same mesh, they bring their own mesh error. A third mesh should then confirm the linear trend before it is used.

## The model beside a real layer

The conductivity of good GaN crystals near room temperature is roughly 200 W/(m K), so the model's 231 is of the right size, by choice of $G$. Its longitudinal branch reaches $2\sqrt3\,c/(2\pi a)=15.5$ THz, well above the roughly 10 THz where acoustic branches of GaN end. In a thin device layer, scattering at rough surfaces shortens most of the long paths. As a rough measure, a 2 µm boundary length lowers the model value by 28 %, to 165 W/(m K). This is not the value for a film 2 µm thick: the boundary rate treats all directions alike, whereas diffuse surfaces reduce heat flow along a film less than heat flow across it. Operation at 400 K, with rates proportional to temperature, gives 177. Mass disorder from gallium isotopes, with the long-wave $\omega^4$ rate and each branch's own sound speed, gives 220; the full density of states of the model, which exceeds the long-wave form at the frequencies below the transverse cut-off that carry most of the heat, lowers this to about 212. Isotope effects reported for real GaN are larger, so the model should not be used to estimate them. A rough estimate of optical phonons adds about 1.4. Making the transverse rate linear in frequency, matched at 3 THz, gives 231 again, but this agreement is an accident of the matching frequency, on which the total depends strongly. The transverse tail is then different, so a similar total does not confirm the tail. Dislocations, wurtzite anisotropy and corrections beyond the relaxation-time approximation are left out. The numerical output below lists the values used here.

## Values computed for the example and the checks

```
cell edge 0.284 nm, temperature 300 K
TA (two): speed 4.1 km/s, G 3.0e-17 s
LA (one): speed 8.0 km/s, G 2.0e-17 s
lattice constant M: theta integral 8.913633, direct sum 8.913633
missing-sphere radius M/(4 pi): 0.7093 mesh steps
kappa on mesh N=15: 202.122 W/(m K)
kappa on mesh N=30: 216.384 W/(m K)
kappa on mesh N=60: 223.502 W/(m K)
extrapolated kappa (30, 60): 230.621 W/(m K)
quadrature kappa: 230.617 W/(m K)
slope S: formula 426.86, meshes 427.09 W/(m K)
remainder ratio N=32 to 64: 8.134 (cubic: 8)
rate power 1.0: step ratio 4.051, law 4.000
rate power 2.0: step ratio 2.007, law 2.000
rate power 2.5: step ratio 1.415, law 1.414
rate power 3.0: step ratio 0.999, law 1.000
anisotropic cones: step ratio 2.015 (linear: 2)
2 um thickness: step ratio 8.024 (cubic: 8)
longest path on mesh N=60: 59.77 um
fit window 0.93 to 6.64 um, join 2.39 um
tail B: formula 73.46, fitted 72.37 W/(m K) um^0.5
path um | raw | corrected | quadrature, all W/(m K)
   0.5 | 132.68 | 132.68 | 132.90
   2.0 | 179.19 | 179.19 | 179.48
  10.0 | 208.46 | 207.74 | 207.46
  50.0 | 220.77 | 220.39 | 220.23
 200.0 | 223.50 | 225.50 | 225.42
mesh deficit at N=60: 7.11 W/(m K)
heat above longest mesh path: 9.50 W/(m K)
50% path: 0.341 um, true share 50.05 %
90% path corrected: 9.85 um, true share 89.88 %
90% path raw: 5.96 um, true share 87.02 %
kappa with 2 um boundary length: 165.2 W/(m K)
isotope mass variance per formula unit: 1.37e-04
kappa with Ga isotopes: 219.6 W/(m K)
kappa at 400 K, rates scaled with T: 177.1 W/(m K)
kappa, TA rate linear, matched at 3.0 THz: 231.4 W/(m K)
optical inputs: 80 meV, 1.0 km/s, 5 ps, three branches
optical contribution, rough: 1.43 W/(m K)
```
